# Wurtzite valence levels A, B, C in the quasi-cubic model

## Problem

At $k=0$ the top of the valence band of a wurtzite semiconductor is built from three p-like orbitals, each with two spin states. In Hopfield's quasi-cubic model two terms split these six states:

- a crystal field along the hexagonal axis $c$, which separates the orbital $p_c$ from the two p orbitals normal to $c$ by $\Delta_{cr}$;
- a spin-orbit coupling that keeps the isotropic form it has in a cubic crystal, where it splits the six states by $\Delta_{so}>0$.

Energies are electron energies, and zero is the energy of $p_c$ without spin-orbit coupling. A positive $\Delta_{cr}$ puts the orbitals normal to $c$ above $p_c$. The levels are called A, B, C from the top down.

Find the three levels and their symmetries. Evaluate them for GaN with $\Delta_{cr}=10$ meV and for AlN with $\Delta_{cr}=-200$ meV, taking $\Delta_{so}=20$ meV for both. These inputs are rough sizes to one figure. Decimals below serve to make the arithmetic checkable.

## A tempting but wrong solution

Let $z$ lie along $c$, and let $|m\rangle$ with $m=+1,0,-1$ be the p states with $L_z=m$, so that $|0\rangle$ is $p_c$. The crystal field gives energy $\Delta_{cr}$ to $|\pm1\rangle$ and zero to $|0\rangle$. Since the crystal has singled out the $z$ axis, it seems enough to keep the spin-orbit term along that axis, $(\Delta_{so}/3)L_z\sigma_z$, where $\sigma_z=\pm1$. The levels would then be

$$\Delta_{cr}+\frac{\Delta_{so}}3,\qquad \Delta_{cr}-\frac{\Delta_{so}}3,\qquad 0 .$$

For GaN this gives 16.7, 3.3 and 0 meV, hence an A–B splitting of 13.3 meV.

## Where it fails

Set $\Delta_{cr}=0$. The model then contains only the isotropic spin-orbit term of the cubic crystal, and the six states must form a fourfold level with $j=3/2$ and a twofold level with $j=1/2$. The expressions above give three twofold levels at $\Delta_{so}/3$, $-\Delta_{so}/3$ and $0$ instead.

The fault is the replacement of $\mathbf L\cdot\boldsymbol\sigma$ by $L_z\sigma_z$. With $L_\pm=L_x\pm iL_y$ and $\sigma_\pm=(\sigma_x\pm i\sigma_y)/2$, the full product is

$$\mathbf L\cdot\boldsymbol\sigma=L_z\sigma_z+L_+\sigma_-+L_-\sigma_+ .$$

The last two terms equal $L_x\sigma_x+L_y\sigma_y$, because the cross terms cancel when the products are expanded. They move one unit of angular momentum between orbit and spin, and so mix $p_c$ with the orbitals normal to $c$. Dropping them is justified if the mixed states are far apart in energy compared with the coupling, which has to be checked in each case.

## Right solution

### The Hamiltonian and its blocks

The model Hamiltonian is

$$H=\Delta_{cr}\bigl(1-|0\rangle\langle0|\bigr)+\frac{\Delta_{so}}3\,\mathbf L\cdot\boldsymbol\sigma .$$

The factor $1/3$ follows from the cubic limit. With $\mathbf S=\boldsymbol\sigma/2$ and $\mathbf J=\mathbf L+\mathbf S$, we have $J^2=L^2+S^2+\mathbf L\cdot\boldsymbol\sigma$, so

$$\mathbf L\cdot\boldsymbol\sigma=j(j+1)-2-\tfrac34=\begin{cases}1,&j=3/2\\-2,&j=1/2.\end{cases}$$

The two levels lie at $\Delta_{so}/3$ and $-2\Delta_{so}/3$, a distance $\Delta_{so}$ apart, as required.

Both terms of $H$ conserve $M$, the eigenvalue of $J_z$. Time reversal gives $M$ and $-M$ the same energy, so it is enough to treat $M=3/2$ and $M=1/2$.

The symmetry labels follow from the sixfold screw rotation of wurtzite, whose translation contributes a factor 1 at $k=0$. The screw also exchanges the two layers of the cell. The p-like orbitals at the top of the valence band are in phase on both layers, so this exchange gives a factor 1 as well. The antiphase combination would give $-1$ and reverse the sign of the traces below. On the pair $\pm M$ the rotation by $\pi/3$ has the trace $2\cos(M\pi/3)$. This is 0 for $M=3/2$, the character of $\Gamma_9$, and $\sqrt3$ for $M=1/2$, the character of $\Gamma_7$. There is thus one $\Gamma_9$ level and there are two $\Gamma_7$ levels.

### The energies

The only state with $M=3/2$ is $|{+1},\uparrow\rangle$. The flip terms give zero on it, since neither $L_z$ nor the spin can be raised further. Therefore

$$E(\Gamma_9)=\Delta_{cr}+\frac{\Delta_{so}}3 .$$

For $M=1/2$ there are two states, $|{+1},\downarrow\rangle$ and $|0,\uparrow\rangle$. The first has $L_z\sigma_z=-1$, the second has $L_z\sigma_z=0$. Since $L_-|{+1}\rangle=\sqrt2\,|0\rangle$ and $\sigma_+|\downarrow\rangle=|\uparrow\rangle$, the matrix is

$$\begin{pmatrix}a&b\\b&0\end{pmatrix},\qquad a=\Delta_{cr}-\frac{\Delta_{so}}3,\qquad b=\frac{\sqrt2\,\Delta_{so}}3 .$$

Its eigenvalues solve $E^2-aE-b^2=0$:

$$E(\Gamma_{7\pm})=\frac{a\pm R}2,\qquad R=\sqrt{a^2+4b^2}.$$

Written out,

$$R^2=\Delta_{cr}^2-\tfrac23\Delta_{cr}\Delta_{so}+\tfrac19\Delta_{so}^2+\tfrac89\Delta_{so}^2=(\Delta_{cr}+\Delta_{so})^2-\tfrac83\Delta_{cr}\Delta_{so}.$$

Let $d_\pm=E(\Gamma_9)-E(\Gamma_{7\pm})$. Since $E(\Gamma_9)-a/2=\Delta_{cr}/2+\Delta_{so}/2$,

$$d_\pm=\frac{\Delta_{cr}+\Delta_{so}\mp R}2 .$$

The wrong solution corresponds to $b=0$ in the matrix. It is a good approximation when $|a|\gg2b$.

### Which level is A

The sum and product of the two splittings are

$$d_++d_-=\Delta_{cr}+\Delta_{so},\qquad d_+d_-=\frac{(\Delta_{cr}+\Delta_{so})^2-R^2}4=\frac23\Delta_{cr}\Delta_{so}.$$

For $\Delta_{cr}>0$ both are positive, so $d_+$ and $d_-$ are positive and $\Gamma_9$ is the top level. The order A, B, C is $\Gamma_9,\Gamma_{7+},\Gamma_{7-}$.

For $\Delta_{cr}<0$ the product is negative. Because $d_+<d_-$, this means $d_+<0<d_-$: $\Gamma_9$ lies between the other two, and the order is $\Gamma_{7+},\Gamma_9,\Gamma_{7-}$.

At $\Delta_{cr}=0$ we get $d_+=0$ and $d_-=\Delta_{so}$, which is the cubic pattern that the wrong solution missed.

### Orbital character and polarization

Write a $\Gamma_7$ state as $u|{+1},\downarrow\rangle+v|0,\uparrow\rangle$ with real $u,v$ and $u^2+v^2=1$. The second row of the matrix gives $bu=Ev$, so the weight of $p_c$ is $w=v^2=b^2/(b^2+E^2)$. The eigenvalue equation gives $b^2+E^2=2E^2-aE=E(2E-a)$, and $2E_\pm-a=\pm R$. With $b^2=-E_+E_-$ this becomes

$$w_+=-\frac{E_-}R=\frac12\left(1-\frac aR\right),\qquad w_-=\frac{E_+}R=\frac12\left(1+\frac aR\right).$$

Consider transitions to an s-like conduction band, with the same dipole matrix element for each p orbital along its own axis. Light polarized along $c$ reaches the $p_c$ part, with relative strength $w$ per valence state. Light polarized along one direction normal to $c$ reaches the $|{+1}\rangle$ part, half of whose weight lies in the orbital along that direction, so the strength is $(1-w)/2$. The two parts end in different conduction spins and do not interfere. For $\Gamma_9$, $w=0$: the strengths are 0 and $1/2$.

## GaN

Here $a=10-6.67=3.33$ meV and $b=9.43$ meV, so $a$ is smaller than the coupling that the wrong solution neglects. The root is

$$R=\sqrt{30^2-\tfrac83\cdot10\cdot20}=19.15\ \text{meV}.$$

| Level | Symmetry | $E$ (meV) | $p_c$ weight |
|---|---|---|---|
| A | $\Gamma_9$ | 16.7 | 0 |
| B | $\Gamma_7$ | 11.2 | 0.41 |
| C | $\Gamma_7$ | −7.9 | 0.59 |

The splittings are $(30-19.15)/2=5.4$ meV for A–B and $(30+19.15)/2=24.6$ meV for A–C. The wrong value for A–B, 13.3 meV, is about two and a half times too large. The coupling pushes the two $\Gamma_7$ levels apart, which brings the upper one closer to $\Gamma_9$.

## AlN

Now $a=-200-6.67=-206.67$ meV with the same $b$, and

$$R=\sqrt{(-180)^2+\tfrac83\cdot200\cdot20}=207.5\ \text{meV}.$$

| Level | Symmetry | $E$ (meV) | $p_c$ weight |
|---|---|---|---|
| A | $\Gamma_7$ | 0.4 | 0.998 |
| B | $\Gamma_9$ | −193.3 | 0 |
| C | $\Gamma_7$ | −207.1 | 0.002 |

The splittings are 193.8 meV for A–B and 13.8 meV for B–C. The top level is nearly pure $p_c$, so its transition to the conduction band is seen almost entirely with light polarized along $c$. In GaN the transition from the top level is absent in that polarization.

In this case the wrong solution is nearly right, because $|a|\gg2b$. Its error can be found from $E_+E_-=-b^2$. For large negative $\Delta_{cr}$, $E_-\approx-|\Delta_{cr}|$, hence

$$E_+\approx\frac{2\Delta_{so}^2}{9|\Delta_{cr}|}=0.44\ \text{meV},$$

against 0.43 meV from the full formula. Since $E_-=a-E_+$, the lower splitting is $d_-=2\Delta_{so}/3+E_+$, or $13.33+0.43=13.76$ meV. Agreement for AlN therefore says nothing about the validity of the shortcut for GaN.

## How far the numbers can be trusted

The inputs are rough, so the response to them matters. For a normalized eigenstate, $\partial E/\partial\Delta_{cr}$ is the expectation value of $\partial H/\partial\Delta_{cr}=1-|0\rangle\langle0|$, which is $1-w$. For $\Gamma_9$ it is 1. Therefore $\partial d_\pm/\partial\Delta_{cr}=w_\pm$. The formula for $d_\pm$ is unchanged when $\Delta_{cr}$ and $\Delta_{so}$ are exchanged, so $\partial d_\pm/\partial\Delta_{so}$ is the same function with the two parameters exchanged.

For GaN, the A–B splitting changes by 0.41 meV per meV of $\Delta_{cr}$ and by 0.06 meV per meV of $\Delta_{so}$. The A–C splitting responds with 0.59 and 0.94. For AlN, A–B follows $|\Delta_{cr}|$ nearly one to one and falls by 0.29 meV per meV of $\Delta_{so}$, while B–C depends mainly on $\Delta_{so}$, with slope 0.71. The GaN $p_c$ weights are much less certain than the splittings: inputs of 14 and 16 meV, which round to the same figures, move each splitting by less than 1 meV but give B a weight of 0.25 instead of 0.41.

The exchange symmetry also limits what splittings can reveal. Given $d_+$ and $d_-$, their sum and product show that $\Delta_{cr}$ and $\Delta_{so}$ are the two roots of

$$x^2-(d_++d_-)x+\tfrac32d_+d_-=0,$$

but not which root is which. If $\Gamma_9$ lies between the $\Gamma_7$ levels, the roots have opposite signs and the assumption $\Delta_{so}>0$ decides. That assumption suits GaN and AlN but not every wurtzite crystal: the effective $\Delta_{so}$ of ZnO is commonly taken to be negative. For example, $\Delta_{cr}=40$, $\Delta_{so}=-8$ meV gives the same order and splittings as $\Delta_{cr}=-8$, $\Delta_{so}=40$ meV, while the $p_c$ weight of the top level is 0.01 in the first case and 0.75 in the second. When the sign of $\Delta_{so}$ is not known, polarization has to decide here too. If $\Gamma_9$ is on top, polarization can decide: exchanging 10 and 20 meV in GaN leaves both splittings unchanged but lowers the $p_c$ weight of B from 0.41 to 0.06.

Real roots require $(d_++d_-)^2\ge6d_+d_-$. For $\Delta_{cr}>0$, dividing by $d_+^2$ and writing $\rho=d_-/d_+>1$ gives $\rho^2-4\rho+1\ge0$, hence $\rho\ge2+\sqrt3\approx3.73$, with equality at $\Delta_{cr}=\Delta_{so}$. The GaN example has $\rho=4.53$. Measured band splittings with $\Gamma_9$ on top and a smaller ratio could not be fitted by this model.

Such a failure would point to something left out. Wurtzite symmetry allows $L_z\sigma_z$ and the flip terms to have different coefficients, which the quasi-cubic assumption sets equal. A modest difference is enough to break the bound: with the GaN inputs and a flip coefficient 10% smaller, $\rho$ falls from 4.53 to 3.72. Coupling to remote bands is also omitted, and strain is taken to preserve the hexagonal symmetry and to be absorbed in $\Delta_{cr}$. Optical spectra show exciton energies, whose spacings equal the band splittings if the three excitons have equal binding energies.

The numerical check checks the formulas by diagonalizing the six-state Hamiltonian in cubic axes, with $c$ along $[111]$.

## Computed values

```
Energies from the p_c level without spin-orbit coupling
GaN: input cf = 10 meV, so = 20 meV
GaN: a = 3.333 meV, G7 coupling = 9.428 meV
GaN: R = 19.149 meV
GaN: A (G9) E = 16.67 meV, p_c weight = 0.0000
GaN: A strength E||c = 0.0000, E normal to c = 0.5000
GaN: B (G7) E = 11.24 meV, p_c weight = 0.4130
GaN: B strength E||c = 0.4130, E normal to c = 0.2935
GaN: C (G7) E = -7.91 meV, p_c weight = 0.5870
GaN: C strength E||c = 0.5870, E normal to c = 0.2065
GaN: A-B = 5.43 meV, B-C = 19.15 meV, A-C = 24.57 meV
GaN: E(G9)-E(G7+) = 5.43 meV, E(G9)-E(G7-) = 24.57 meV
GaN: slopes of E(G9)-E(G7+): by cf 0.4130, by so 0.0648
GaN: slopes of E(G9)-E(G7-): by cf 0.5870, by so 0.9352
AlN: input cf = -200 meV, so = 20 meV
AlN: a = -206.667 meV, G7 coupling = 9.428 meV
AlN: R = 207.525 meV
AlN: A (G7) E = 0.43 meV, p_c weight = 0.9979
AlN: A strength E||c = 0.9979, E normal to c = 0.0010
AlN: B (G9) E = -193.33 meV, p_c weight = 0.0000
AlN: B strength E||c = 0.0000, E normal to c = 0.5000
AlN: C (G7) E = -207.10 meV, p_c weight = 0.0021
AlN: C strength E||c = 0.0021, E normal to c = 0.4990
AlN: A-B = 193.76 meV, B-C = 13.76 meV, A-C = 207.53 meV
AlN: E(G9)-E(G7+) = -193.76 meV, E(G9)-E(G7-) = 13.76 meV
AlN: slopes of E(G9)-E(G7+): by cf 0.9979, by so 0.2912
AlN: slopes of E(G9)-E(G7-): by cf 0.0021, by so 0.7088
GaN: ratio of splittings = 4.529
Smallest ratio for cf > 0 = 3.732, at cf/so = 1.000
GaN, cf and so exchanged: p_c weight of G7+ = 0.0648, of G7- = 0.9352
AlN: large-field estimates: 2so/3 = 13.33 meV, shift of top level = 0.44 meV
```
